# Can titanium nitride reduce silica to silicon at 1000 K?: test program

```python
"""
Result under test: at 1000 K and 1 bar nitrogen the reaction
    TiN + SiO2 -> TiO2 + Si + 1/2 N2
has a positive Gibbs energy, even with generous errors in the input data.

H: formation enthalpy at 298.15 K (kJ/mol); S: standard entropy at 298.15 K
(J/mol/K); Cp: heat capacity (J/mol/K) at 298.15 K and at 1000 K.
All are rounded tabulated values. nu: stoichiometric coefficient, positive
for products. Standard pressure: 1 bar. Solids are pure, the gas is ideal.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

R = const.R
T0, T = 298.15, 1000.0
BAR = 1.0e5
FARADAY = const.e * const.N_A

names = ["TiN", "SiO2", "TiO2", "Si", "N2"]
nu = np.array([-1.0, -1.0, 1.0, 1.0, 0.5])
H = np.array([-338.0, -911.0, -945.0, 0.0, 0.0])
S = np.array([30.0, 41.0, 50.0, 19.0, 192.0])
cp_low = np.array([37.0, 45.0, 55.0, 20.0, 29.0])
cp_high = np.array([52.0, 69.0, 74.0, 26.0, 33.0])

# Element balance: rows Ti, N, Si, O; columns in the order of names.
composition = sp.Matrix([[1, 0, 1, 0, 0],
                         [1, 0, 0, 0, 2],
                         [0, 1, 0, 1, 0],
                         [0, 2, 2, 0, 0]])
null_space = composition.nullspace()
assert len(null_space) == 1
balanced = np.array([float(x) for x in null_space[0]])
balanced = balanced / abs(balanced[0]) * (-np.sign(balanced[0]))
assert np.allclose(balanced, nu)


def species_gibbs(h, s, c1, c2, shift=0.0):
    """G(T) in kJ/mol from separate integrals for enthalpy and entropy."""
    def cp(t):
        return c1 + (c2 - c1) * (t - T0) / (T - T0) + shift
    enthalpy = 1000.0 * h + quad(cp, T0, T)[0]
    entropy = s + quad(lambda t: cp(t) / t, T0, T)[0]
    return (enthalpy - T * entropy) / 1000.0


# Derived closed formula for the reaction.
dH = nu @ H
dS = nu @ S
dcp_low, dcp_high = nu @ cp_low, nu @ cp_high
slope = (dcp_high - dcp_low) / (T - T0)
intercept = dcp_low - slope * T0
weight = T * np.log(T / T0) - T + T0
cp_term = -(intercept * weight + slope * (T - T0)**2 / 2) / 1000.0
dG = dH - T * dS / 1000.0 + cp_term

# Direct sum over species, each from its own enthalpy and entropy.
dG_direct = sum(n * species_gibbs(h, s, a, b)
                for n, h, s, a, b in zip(nu, H, S, cp_low, cp_high))
assert abs(dG - dG_direct) < 1e-8
assert dG > 0

# Error margins of the inputs; elements have exactly zero H by convention.
H_MARGIN, S_MARGIN, CP_MARGIN = 10.0, 2.0, 20.0
h_error = H_MARGIN * np.sum(np.abs(nu[:3]))
s_error = T * S_MARGIN * np.sum(np.abs(nu)) / 1000.0
cp_error = CP_MARGIN * weight / 1000.0
dG_worst = dG - h_error - s_error - cp_error

# All corners of the input box, evaluated by the direct route.
corner_values = []
for signs in itertools.product([-1.0, 1.0], repeat=9):
    h_try, s_try = H.copy(), S.copy()
    h_try[:3] += H_MARGIN * np.array(signs[:3])
    s_try += S_MARGIN * np.array(signs[3:8])
    total = 0.0
    for i in range(5):
        # The error of the reaction heat capacity is carried by Si (nu = 1).
        shift = CP_MARGIN * signs[8] if names[i] == "Si" else 0.0
        total += nu[i] * species_gibbs(h_try[i], s_try[i], cp_low[i],
                                       cp_high[i], shift)
    corner_values.append(total)
assert abs(min(corner_values) - dG_worst) < 1e-7
assert dG_worst > 0

# Another interpolation, Cp = A + C/T^2, through the same end values.
c_coef = (dcp_low - dcp_high) / (1 / T0**2 - 1 / T**2)
a_coef = dcp_high - c_coef / T**2
alternative_term = -quad(
    lambda t: (T / t - 1) * (a_coef + c_coef / t**2), T0, T)[0] / 1000.0
interpolation_change = alternative_term - cp_term
assert abs(interpolation_change) < cp_error

# Nitrogen from its partition function; rough molecular constants.
THETA_ROT, THETA_VIB = 2.88, 3390.0
MASS_N2 = 28.014 * const.atomic_mass


def log_q_per_volume(t):
    """Logarithm of the molecular partition function per cubic metre."""
    translation = 1.5 * np.log(2 * np.pi * MASS_N2 * const.k * t / const.h**2)
    rotation = np.log(t / (2 * THETA_ROT))
    vibration = -np.log1p(-np.exp(-THETA_VIB / t))
    return translation + rotation + vibration


# Enthalpy at T0 above the molecular ground state, in J/mol.
h_gas_ref = 3.5 * R * T0 + R * THETA_VIB / np.expm1(THETA_VIB / T0)
gas_stat = (-R * T * (log_q_per_volume(T) + np.log(const.k * T / BAR))
            - h_gas_ref) / 1000.0
gas_table = species_gibbs(H[4], S[4], cp_low[4], cp_high[4])
# Rounding of S by 0.5 J/mol/K and of Cp allows about 1 kJ/mol at 1000 K.
assert abs(gas_stat - gas_table) < 1.5

# Equilibrium pressure: derived formula and closed-vessel minimization.
log10_p_eq = -2 * dG * 1000.0 / (R * T * np.log(10))
solid_part = 2000.0 * sum(
    nu[i] * species_gibbs(H[i], S[i], cp_low[i], cp_high[i])
    for i in range(4))


def vessel_helmholtz(log_p):
    """Helmholtz energy change over RT, per unit volume, up to a factor.
    log_p is ln(p/bar); the solids' volume change is neglected."""
    number_density = BAR * np.exp(log_p) / (const.k * T)
    gas = (-R * T * (log_q_per_volume(T) - np.log(number_density) + 1)
           - h_gas_ref)
    return np.exp(log_p + 50.0) * (solid_part + gas) / (R * T)


vessel = minimize_scalar(vessel_helmholtz, bounds=(-70.0, -30.0),
                         method="bounded",
                         options={"xatol": 1e-8, "maxiter": 1000})
log10_p_vessel = vessel.x / np.log(10)
assert vessel.success
# The two descriptions of the gas differ by rounding of the table.
assert abs(log10_p_vessel - log10_p_eq) < 0.2

# Metallic titanium, without heat-capacity corrections.
S_TI = 31.0
dH_ti = H[2] - H[1]
dS_ti = S[2] + S[3] - S[1] - S_TI
dG_ti = dH_ti - T * dS_ti / 1000.0
ti_error = 2 * H_MARGIN + 4 * S_MARGIN * T / 1000.0
assert dG_ti + ti_error < 0

# Neglected effects for a thin interlayer, with rough inputs.
thickness_nm, interface_energy, stress_gpa = 1.0, 1.0, 1.0
glass = 10.0
molar_mass = np.array([61.87, 60.08, 79.87, 28.09])
density = np.array([5.4, 2.2, 4.2, 2.33])
molar_volume = molar_mass / density
interface = (interface_energy * molar_volume[1] * 1e-6
             / (thickness_nm * 1e-9) / 1000.0)
dV = nu[:4] @ molar_volume
stress_work = stress_gpa * 1e9 * dV * 1e-6 / 1000.0
remaining = dG_worst - glass - interface - abs(stress_work)
vacuum_torr = 1e-6
vacuum_term = 0.5 * R * T * np.log(vacuum_torr * const.torr / BAR) / 1000.0
remaining_vacuum = remaining + vacuum_term
assert remaining > 0
assert remaining_vacuum > 0

activity_product = np.exp(-dG * 1000.0 / (R * T))
bias_limit = dG * 1000.0 / (4 * FARADAY)

print(f"Temperature: {T:.0f} K; reference: {T0:.2f} K")
print("Rounded tabulated inputs: H kJ/mol; S, Cp J/(mol K)")
for i, name in enumerate(names):
    print(f"{name}: H {H[i]:.0f}, S {S[i]:.0f}, "
          f"Cp(298 K) {cp_low[i]:.0f}, Cp(1000 K) {cp_high[i]:.0f}")
print("Coefficients TiN, SiO2, TiO2, Si, N2:", balanced.tolist())
print(f"Reaction enthalpy at 298 K: {dH:.1f} kJ/mol")
print(f"Reaction entropy at 298 K: {dS:.1f} J/(mol K)")
print(f"T times reaction entropy: {T*dS/1000:.1f} kJ/mol")
print(f"Reaction Cp at 298 K: {dcp_low:.1f} J/(mol K)")
print(f"Reaction Cp at 1000 K: {dcp_high:.1f} J/(mol K)")
print(f"Linear Cp intercept a: {intercept:.3f} J/(mol K)")
print(f"Linear Cp slope b: {slope:.6f} J/(mol K^2)")
print(f"Weight T ln(T/T0)-T+T0: {weight:.1f} K")
print(f"Heat-capacity correction to G: {cp_term:.2f} kJ/mol")
print(f"Reaction Gibbs energy, 1 bar: {dG:.1f} kJ/mol")
print(f"Same, per formula unit: {dG*1000/FARADAY:.2f} eV")
print(f"Direct species sum: {dG_direct:.1f} kJ/mol")
print(f"Change with A+C/T^2 Cp: {interpolation_change:.2f} kJ/mol")
print(f"Margins: H {H_MARGIN:.0f} kJ/mol; S {S_MARGIN:.0f}, "
      f"reaction Cp {CP_MARGIN:.0f} J/(mol K)")
print(f"Error from enthalpies: {h_error:.1f} kJ/mol")
print(f"Error from entropies: {s_error:.1f} kJ/mol")
print(f"Error from heat capacity: {cp_error:.1f} kJ/mol")
print(f"Worst-case Gibbs energy: {dG_worst:.1f} kJ/mol")
print(f"Lowest of {len(corner_values)} corners: "
      f"{min(corner_values):.1f} kJ/mol")
print(f"N2 G(1000 K)-H(298 K), table: {gas_table:.1f} kJ/mol")
print(f"N2 same, partition function: {gas_stat:.1f} kJ/mol")
print(f"log10(equilibrium p/bar), formula: {log10_p_eq:.2f}")
print(f"log10(equilibrium p/bar), vessel: {log10_p_vessel:.2f}")
print(f"Equilibrium N2 pressure: {10**log10_p_eq:.1e} bar")
print(f"Activity product needed at 1 bar: {activity_product:.1e}")
print(f"Ti metal entropy input: {S_TI:.0f} J/(mol K)")
print(f"Ti metal reaction, no Cp: {dG_ti:.1f} kJ/mol")
print(f"Ti reaction error from H and S: {ti_error:.1f} kJ/mol")
print(f"Rough film: {thickness_nm:.0f} nm, {interface_energy:.0f} J/m^2, "
      f"{stress_gpa:.0f} GPa")
print("Rough densities TiN, SiO2, TiO2, Si (g/cm^3):", density.tolist())
print(f"Silica molar volume: {molar_volume[1]:.1f} cm^3/mol")
print(f"Solid volume change: {dV:.1f} cm^3/mol")
print(f"Glass allowance: {glass:.0f} kJ/mol")
print(f"Interface allowance: {interface:.1f} kJ/mol")
print(f"Pressure-volume term: {stress_work:.1f} kJ/mol")
print(f"Worst case after all three: {remaining:.1f} kJ/mol")
print(f"N2 term at {vacuum_torr:.0e} Torr: {vacuum_term:.1f} kJ/mol")
print(f"Worst case in that vacuum: {remaining_vacuum:.1f} kJ/mol")
print(f"Bias equivalent, four electrons: {bias_limit:.2f} V")
print("all assertions hold")
```

Output:

```
Temperature: 1000 K; reference: 298.15 K
Rounded tabulated inputs: H kJ/mol; S, Cp J/(mol K)
TiN: H -338, S 30, Cp(298 K) 37, Cp(1000 K) 52
SiO2: H -911, S 41, Cp(298 K) 45, Cp(1000 K) 69
TiO2: H -945, S 50, Cp(298 K) 55, Cp(1000 K) 74
Si: H 0, S 19, Cp(298 K) 20, Cp(1000 K) 26
N2: H 0, S 192, Cp(298 K) 29, Cp(1000 K) 33
Coefficients TiN, SiO2, TiO2, Si, N2: [-1.0, -1.0, 1.0, 1.0, 0.5]
Reaction enthalpy at 298 K: 304.0 kJ/mol
Reaction entropy at 298 K: 94.0 J/(mol K)
T times reaction entropy: 94.0 kJ/mol
Reaction Cp at 298 K: 7.5 J/(mol K)
Reaction Cp at 1000 K: -4.5 J/(mol K)
Linear Cp intercept a: 12.598 J/(mol K)
Linear Cp slope b: -0.017098 J/(mol K^2)
Weight T ln(T/T0)-T+T0: 508.3 K
Heat-capacity correction to G: -2.19 kJ/mol
Reaction Gibbs energy, 1 bar: 207.8 kJ/mol
Same, per formula unit: 2.15 eV
Direct species sum: 207.8 kJ/mol
Change with A+C/T^2 Cp: 1.83 kJ/mol
Margins: H 10 kJ/mol; S 2, reaction Cp 20 J/(mol K)
Error from enthalpies: 30.0 kJ/mol
Error from entropies: 9.0 kJ/mol
Error from heat capacity: 10.2 kJ/mol
Worst-case Gibbs energy: 158.6 kJ/mol
Lowest of 512 corners: 158.6 kJ/mol
N2 G(1000 K)-H(298 K), table: -207.3 kJ/mol
N2 same, partition function: -206.6 kJ/mol
log10(equilibrium p/bar), formula: -21.71
log10(equilibrium p/bar), vessel: -21.74
Equilibrium N2 pressure: 2.0e-22 bar
Activity product needed at 1 bar: 1.4e-11
Ti metal entropy input: 31 J/(mol K)
Ti metal reaction, no Cp: -31.0 kJ/mol
Ti reaction error from H and S: 28.0 kJ/mol
Rough film: 1 nm, 1 J/m^2, 1 GPa
Rough densities TiN, SiO2, TiO2, Si (g/cm^3): [5.4, 2.2, 4.2, 2.33]
Silica molar volume: 27.3 cm^3/mol
Solid volume change: -7.7 cm^3/mol
Glass allowance: 10 kJ/mol
Interface allowance: 27.3 kJ/mol
Pressure-volume term: -7.7 kJ/mol
Worst case after all three: 113.6 kJ/mol
N2 term at 1e-06 Torr: -85.0 kJ/mol
Worst case in that vacuum: 28.7 kJ/mol
Bias equivalent, four electrons: 0.54 V
all assertions hold
```
